**Level shift of an electron bound to a periodically repeated charge**

In atomic units the program tests the shift $M/L-2\pi(\langle r^2\rangle+\langle s^2\rangle)/(3L^3)$ of an s level in a cubic cell of side $L$ with neutralising background and zero-average potential. Here $M=2.837297$ is the lattice constant of the potential, $\langle r^2\rangle$ the mean square radius of the electron in the isolated atom, and $\langle s^2\rangle$ the second moment of the repeated charge. The program asserts that $M$ does not depend on the Ewald splitting and that the lattice potential has the derived quadratic term and a quartic leftover. For the hydrogen 1s density with a point proton, it asserts that direct plane-wave sums agree with the first-order orbital shift and with the electron-image energy, and that the total first-order shift of the neutral atom vanishes within tolerance. For Gaussian charges it diagonalises the full Hamiltonian in plane waves and asserts that the remainder after the two terms matches the second-order term $-\alpha[2\pi/(3L^3)]^2$, where $\alpha$ is the response of the isolated atom to $r^2$. The output shows that remainder exceeding the second-order term by about 7% at $L=14$ bohr and 2% at $L=20$ bohr for a charge width of 0.4 bohr. Levels at the zone centre and corner show the tunnelling that the chosen k-point suppresses.

## Verification by program

```python
"""
Result under test (atomic units: hartree, bohr):
an electron bound to a charge +1 repeated on a simple cubic lattice of side L,
with neutralising background and zero-mean potential, has its s level shifted by
    M/L - 2 pi (<r^2> + <s^2>) / (3 L^3) - alpha (2 pi / (3 L^3))^2 + ...
M      : lattice constant of the potential at a site (2.837...)
<r^2>  : mean square radius of the electron in the isolated atom
<s^2>  : second moment of the repeated charge (0 for a point, 3 w^2 for a Gaussian)
alpha  : second-order response of the isolated atom to the perturbation r^2
"""
import numpy as np
import scipy.fft as sfft
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import erf, erfc

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
BOHR_ANGSTROM = constants.physical_constants["Bohr radius"][0] * 1e10

# ---------- lattice potential of a unit point charge, L = 1, by Ewald sums ----------
axis = np.arange(-5, 6)
SITES = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T.astype(float)
NONZERO = SITES[np.any(SITES != 0, axis=1)]


def ewald_potential(point, eta):
    """Zero-mean potential; at the origin the singular 1/r is removed."""
    wave = 2 * np.pi * NONZERO
    wave2 = np.sum(wave**2, axis=1)
    recip = np.sum(4 * np.pi / wave2 * np.exp(-wave2 / (4 * eta**2))
                   * np.cos(wave @ point))
    if np.linalg.norm(point) == 0:
        dist = np.linalg.norm(NONZERO, axis=1)
        real = np.sum(erfc(eta * dist) / dist) - 2 * eta / np.sqrt(np.pi)
    else:
        dist = np.linalg.norm(SITES - point, axis=1)
        real = np.sum(erfc(eta * dist) / dist)
    return real + recip - np.pi / eta**2


M = -ewald_potential(np.zeros(3), 2.0)
M_other = -ewald_potential(np.zeros(3), 2.6)
assert abs(M - M_other) < 1e-10

# Average over directions with a 26-point rule that is exact through l = 7.
radius = 0.1
directions = [((1, 0, 0), 6 / 21), ((1, 1, 0), 48 / 105), ((1, 1, 1), 72 / 280)]
regular = []
for direction, weight in directions:
    unit = np.array(direction) / np.linalg.norm(direction)
    regular.append(ewald_potential(radius * unit, 2.0) - 1 / radius + M)
average = sum(wt * val for (_, wt), val in zip(directions, regular))
quadratic_coefficient = average / radius**2
assert abs(quadratic_coefficient - 2 * np.pi / 3) < 1e-4
# Without averaging, the leftover must grow as the fourth power of the radius.
x_axis = np.array([1.0, 0.0, 0.0])


def leftover(r):
    return (ewald_potential(r * x_axis, 2.0) - 1 / r + M
            - 2 * np.pi * r**2 / 3)


quartic_power = np.log2(leftover(0.1) / leftover(0.05))
assert abs(quartic_power - 4) < 0.1

# ---------- hydrogen 1s: closed-form response to r^2 ----------
r = sp.symbols("r", positive=True)
psi = sp.exp(-r) / sp.sqrt(sp.pi)


def mean_1s(expr):
    return sp.integrate(sp.expand(4 * sp.pi * r**2 * psi**2 * expr), (r, 0, sp.oo))


def hamiltonian(fun):
    return -sp.diff(r * fun, r, 2) / (2 * r) - fun / r


r2_hydrogen = mean_1s(r**2)
f = -r**3 / 3 - r**2
first_order_residual = (hamiltonian(f * psi) + f * psi / 2
                        + (r**2 - r2_hydrogen) * psi)
assert sp.simplify(first_order_residual) == 0
alpha_hydrogen = -(mean_1s(r**2 * f) - r2_hydrogen * mean_1s(f))


# ---------- isolated atom by a radial grid (sinc functions on the half line) ----------
def isolated_atom(width, step, r_max):
    count = int(round(r_max / step))
    i = np.arange(1, count + 1)
    rad = i * step
    diff = i[:, None] - i[None, :]
    total = i[:, None] + i[None, :]
    sign = 1.0 - 2.0 * (np.abs(diff) % 2)
    safe = np.where(diff == 0, 1, diff).astype(float)
    kinetic = sign * (2 / safe**2 - 2 / total.astype(float)**2)
    np.fill_diagonal(kinetic, np.pi**2 / 3 - 1 / (2 * i.astype(float)**2))
    kinetic /= 2 * step**2
    charge = 1.0 if width == 0 else erf(rad / (np.sqrt(2) * width))
    energies, states = eigh(kinetic + np.diag(-charge / rad))
    elements = states.T @ (rad**2 * states[:, 0])
    response = np.sum(elements[1:]**2 / (energies[1:] - energies[0]))
    return energies[0], elements[0], response


e_point, r2_point, alpha_point = isolated_atom(0, 0.03, 24)
assert abs(e_point + 0.5) < 1e-3
assert abs(r2_point / float(r2_hydrogen) - 1) < 0.01
assert abs(alpha_point / float(alpha_hydrogen) - 1) < 0.02

# ---------- point proton, 1s density: first-order shifts summed over plane waves ----------
L_sum = 10.0
n_max = 110
n = np.arange(n_max + 1)
n2 = n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2
mult1 = np.where(n == 0, 1, 2)
mult = mult1[:, None, None] * mult1[None, :, None] * mult1[None, None, :]
inside = (n2 > 0) & (n2 <= n_max**2)
G2_sum = (2 * np.pi / L_sum)**2 * n2[inside]
coulomb = mult[inside] * 4 * np.pi / (L_sum**3 * G2_sum)
density = 1 / (1 + G2_sum / 4)**2
G_edge = 2 * np.pi * n_max / L_sum
tail = 2 / np.pi * quad(lambda g: 1 / (1 + g * g / 4)**2, G_edge, np.inf,
                        epsabs=1e-13)[0]
first_order_sum = 1 - (np.sum(coulomb * density) + tail)
first_order_formula = M / L_sum - 2 * np.pi * float(r2_hydrogen) / (3 * L_sum**3)
assert abs(first_order_sum - first_order_formula) < 1e-7

# Interaction of the electron density with its own images, isolated self energy removed.
hartree_isolated = quad(lambda g: 1 / (1 + g * g / 4)**4 / np.pi, 0, np.inf)[0]
image_sum = 0.5 * np.sum(coulomb * density**2) - hartree_isolated
image_formula = -M / (2 * L_sum) + 2 * np.pi * float(r2_hydrogen) / (3 * L_sum**3)
assert abs(image_sum - image_formula) < 2e-6
neutral_total = first_order_sum + image_sum - M / (2 * L_sum)
assert abs(neutral_total) < 3e-6


# ---------- full Schroedinger equation in plane waves, Gaussian charge ----------
def plane_wave_level(L, width, points, k_fraction):
    """Lowest level at k = k_fraction * (2 pi / L) * (1,1,1); points must be odd."""
    g = 2 * np.pi / L * sfft.fftfreq(points, 1 / points)
    G2 = g[:, None, None]**2 + g[None, :, None]**2 + g[None, None, :]**2
    G2[0, 0, 0] = 1.0
    V_G = -4 * np.pi / (L**3 * G2) * np.exp(-G2 * width**2 / 2)
    V_G[0, 0, 0] = 0.0
    V_r = sfft.fftn(V_G).real
    q = g + 2 * np.pi / L * k_fraction
    kin = 0.5 * (q[:, None, None]**2 + q[None, :, None]**2 + q[None, None, :]**2)
    shape = kin.shape
    kin_flat = kin.ravel()

    def apply_h(c):
        product = sfft.fftn(V_r * sfft.ifftn(c.reshape(shape))).real
        return kin_flat * c + product.ravel()

    limit = 40
    basis = np.empty((limit, kin_flat.size))
    images = np.empty((limit, kin_flat.size))
    small = np.zeros((limit, limit))
    new = 1 / (kin_flat + 0.5)**2
    for size in range(1, limit + 1):
        for _ in range(2):
            if size > 1:
                new = new - (basis[:size - 1] @ new) @ basis[:size - 1]
            new = new / np.linalg.norm(new)
        basis[size - 1] = new
        images[size - 1] = apply_h(new)
        column = basis[:size] @ images[size - 1]
        small[:size, size - 1] = column
        small[size - 1, :size] = column
        values, vectors = eigh(small[:size, :size])
        energy, mix = values[0], vectors[:, 0]
        residual = mix @ images[:size] - energy * (mix @ basis[:size])
        if np.linalg.norm(residual) < 2e-6:
            return energy
        new = residual / (kin_flat + 0.5)
    raise AssertionError("plane-wave iteration did not converge")


atoms = {w: isolated_atom(w, 0.1, 30) for w in (0.4, 0.25)}
cases = [(0.4, 14.0, 55), (0.4, 16.0, 63), (0.4, 20.0, 75), (0.25, 14.0, 81)]
rows = []
for width, L, points in cases:
    e_iso, r2_iso, alpha = atoms[width]
    shift = plane_wave_level(L, width, points, 0.25) - e_iso
    lam = 2 * np.pi / (3 * L**3)
    two_terms = M / L - lam * (r2_iso + 3 * width**2)
    second = -alpha * lam**2
    remainder = shift - two_terms
    # The next term is smaller than the second-order one by a factor of order 1/L^3.
    assert abs(remainder / second - 1) < 400 / L**3, (width, L, remainder, second)
    rows.append((width, L, shift, two_terms, remainder, second))

# ---------- tunnelling: zone centre, mean-value point, zone corner ----------
e_mean = rows[0][2] + atoms[0.4][0]
e_centre = plane_wave_level(14.0, 0.4, 55, 0.0)
e_corner = plane_wave_level(14.0, 0.4, 55, 0.5)
assert e_centre < e_mean < e_corner
assert abs((e_centre + e_corner) / 2 - e_mean) < 0.1 * (e_corner - e_mean)

# ---------- worked example: hydrogen, point proton ----------
L_ex = 20.0
lam_ex = 2 * np.pi / (3 * L_ex**3)
term1 = M / L_ex
term2 = -lam_ex * float(r2_hydrogen)
term3 = -float(alpha_hydrogen) * lam_ex**2

print(f"Lattice constant M (dimensionless): {M:.9f}")
print(f"Same M, other Ewald splitting: {M_other:.9f}")
print(f"Quadratic coefficient from Ewald potential (L=1): {quadratic_coefficient:.6f}")
print(f"2 pi/3: {2*np.pi/3:.6f}")
print(f"Power of r in the leftover along a cube axis: {quartic_power:.3f}")
print(f"Hydrogen 1s <r^2>: {r2_hydrogen} bohr^2")
print(f"Hydrogen 1s alpha, closed form: {alpha_hydrogen} bohr^4/hartree")
print(f"Hydrogen 1s alpha, radial spectrum: {alpha_point:.3f} bohr^4/hartree")
print(f"Point proton, first order, L = {L_sum:.0f} bohr:")
print(f"  plane-wave sum: {first_order_sum:.8f} hartree")
print(f"  two-term formula: {first_order_formula:.8f} hartree")
print(f"  electron-image energy, sum: {image_sum:.7f} hartree")
print(f"  electron-image energy, formula: {image_formula:.7f} hartree")
print(f"  neutral-atom total shift: {neutral_total:.1e} hartree")
for width, (e_iso, r2_iso, alpha) in atoms.items():
    print(f"Isolated atom, Gaussian charge w = {width} bohr:")
    print(f"  level {e_iso:.7f} hartree, <r^2> {r2_iso:.5f} bohr^2")
    print(f"  <s^2> {3*width**2:.4f} bohr^2, alpha {alpha:.3f} bohr^4/hartree")
print("Plane-wave diagonalisation (w, L in bohr; energies in hartree):")
print("  w     L   shift       two terms   remainder   -alpha lam^2")
for width, L, shift, two_terms, remainder, second in rows:
    print(f"  {width:.2f}  {L:.0f}  {shift:.8f}  {two_terms:.8f}"
          f"  {remainder:.3e}  {second:.3e}")
print("Tunnelling, w = 0.4 bohr, L = 14 bohr, level minus mean-value-point level:")
print(f"  zone centre: {e_centre - e_mean:.3e} hartree")
print(f"  zone corner: {e_corner - e_mean:.3e} hartree")
print(f"Example: hydrogen, L = {L_ex:.0f} bohr = {L_ex*BOHR_ANGSTROM:.4f} angstrom")
print(f"  M/L term: {term1:.8f} hartree")
print(f"  <r^2> term: {term2:.8f} hartree")
print(f"  two-term shift: {term1+term2:.8f} hartree = {(term1+term2)*HARTREE_EV:.5f} eV")
print(f"  second-order term: {term3:.3e} hartree")
print(f"  level with all three terms: {-0.5+term1+term2+term3:.7f} hartree")
print("tests ok")
```

It prints:

```
Lattice constant M (dimensionless): 2.837297479
Same M, other Ewald splitting: 2.837297479
Quadratic coefficient from Ewald potential (L=1): 2.094397
2 pi/3: 2.094395
Power of r in the leftover along a cube axis: 4.002
Hydrogen 1s <r^2>: 3 bohr^2
Hydrogen 1s alpha, closed form: 129/4 bohr^4/hartree
Hydrogen 1s alpha, radial spectrum: 32.330 bohr^4/hartree
Point proton, first order, L = 10 bohr:
  plane-wave sum: 0.27744658 hartree
  two-term formula: 0.27744656 hartree
  electron-image energy, sum: -0.1355818 hartree
  electron-image energy, formula: -0.1355817 hartree
  neutral-atom total shift: -1.4e-07 hartree
Isolated atom, Gaussian charge w = 0.4 bohr:
  level -0.4003155 hartree, <r^2> 4.49980 bohr^2
  <s^2> 0.4800 bohr^2, alpha 83.094 bohr^4/hartree
Isolated atom, Gaussian charge w = 0.25 bohr:
  level -0.4429285 hartree, <r^2> 3.74427 bohr^2
  <s^2> 0.1875 bohr^2, alpha 53.920 bohr^4/hartree
Plane-wave diagonalisation (w, L in bohr; energies in hartree):
  w     L   shift       two terms   remainder   -alpha lam^2
  0.40  14  0.19881135  0.19886321  -5.185e-05  -4.841e-05
  0.40  16  0.17476209  0.17478479  -2.269e-05  -2.173e-05
  0.40  20  0.14055535  0.14056117  -5.816e-06  -5.695e-06
  0.25  14  0.19963003  0.19966313  -3.309e-05  -3.141e-05
Tunnelling, w = 0.4 bohr, L = 14 bohr, level minus mean-value-point level:
  zone centre: -2.379e-04 hartree
  zone corner: 2.270e-04 hartree
Example: hydrogen, L = 20 bohr = 10.5835 angstrom
  M/L term: 0.14186487 hartree
  <r^2> term: -0.00078540 hartree
  two-term shift: 0.14107948 hartree = 3.83897 eV
  second-order term: -2.210e-06 hartree
  level with all three terms: -0.3589227 hartree
tests ok
```
